# Spinel growth on both sides of a marker by cation counterdiffusion: test program

```python
# Result under test: when MgO and Al2O3 react by counterdiffusion of
# 2 Al(3+) against 3 Mg(2+) in an immobile oxygen lattice, the spinel volumes
# on the MgO and Al2O3 sides of an inert contact marker are in ratio 1:3.
# Symbols: c = Al atoms per oxygen atom; u = scaled chemical potential,
# 0 at the MgO/spinel and 1 at the spinel/Al2O3 interface;
# w = fraction of spinel made by MgO carried across as Mg plus O;
# k = parabolic constant in L^2 = 2 k t; L = total spinel thickness.
import numpy as np
import sympy as sp
from scipy.constants import N_A, R, zero_Celsius
from scipy.integrate import quad

# Element balances at each interface; charge balance is not imposed.
mgo, alumina, left, right, al, mg = sp.symbols(
    "mgo alumina left right al mg")
w = sp.symbols("w", nonnegative=True)
balances = [
    mgo - left - mg,                 # Mg at the MgO side
    al - 2*left,                     # Al at the MgO side
    mgo - 4*left - w,                # O at the MgO side
    mg - right,                      # Mg at the Al2O3 side
    2*alumina - 2*right - al,        # Al at the Al2O3 side
    3*alumina + w - 4*right,         # O at the Al2O3 side
    left + right - 1]                # one mole of spinel in total
solutions = sp.solve(balances, [mgo, alumina, left, right, al, mg], dict=True)
assert len(solutions) == 1
general = solutions[0]
ideal = {name: value.subs(w, 0) for name, value in general.items()}
assert ideal[right] / ideal[left] == 3
assert ideal[al] / ideal[mg] == sp.Rational(2, 3)
assert sp.simplify(3*general[al] - 2*general[mg] + 2*w) == 0


def ratio_with_carried_oxide(fraction):
    return (3 + fraction) / (1 - fraction)


assert sp.simplify(general[right]/general[left]
                   - ratio_with_carried_oxide(w)) == 0


def ratio_from_mean_composition(c_mean):
    return 1.5*c_mean / (1 - 1.5*c_mean)


def grow_spinel(c_low, c_high, mobility_slope, cells_left):
    """Diffuse Al in oxygen-lattice cells, starting from the bare oxides.

    Returns the count of converted cells beyond the marker and the times at
    which successive cells on the MgO side are converted.
    """
    marker = cells_left + 4
    c = np.concatenate([np.zeros(marker), np.full(5*cells_left, 2/3)])
    width = c_high - c_low
    dt = 0.4*width / (1 + mobility_slope)
    times = []
    step = 0
    while len(times) < cells_left:
        u = np.minimum(np.maximum((c - c_low)/width, 0.0), 1.0)
        mobility = 1 + 0.5*mobility_slope*(u[1:] + u[:-1])
        moved = dt*mobility*(u[1:] - u[:-1])
        c[:-1] += moved
        c[1:] -= moved
        step += 1
        assert step < 1000000
        if c[marker - len(times) - 1] >= c_low:
            times.append(step*dt)
    assert abs(c.sum() - 5*cells_left*2/3) < 1e-7
    return int(np.count_nonzero(c[marker:] <= c_high)), times


cells = 16
# Whole cells are counted, so one cell is unresolved; the extra 0.2 cell
# allows for the finite composition width and the diffusion transient.
count_tolerance = 1.2 / cells
count_narrow, _ = grow_spinel(0.495, 0.505, 4.0, cells)
ratio_narrow = count_narrow / cells
assert abs(ratio_narrow - 3) < count_tolerance

# Rough Al-rich limit of spinel, MgO.nAl2O3, at the alumina interface.
n_rich = 1.3
c_rich = 2*n_rich / (1 + 3*n_rich)
c_mean_rich = (0.5 + c_rich) / 2
ratio_rich = ratio_from_mean_composition(c_mean_rich)
count_rich, times_rich = grow_spinel(0.5, c_rich, 0.0, cells)
ratio_rich_grid = count_rich / cells
assert abs(ratio_rich_grid - ratio_rich) < count_tolerance
assert ratio_rich_grid - 3 > count_tolerance
growth_power = np.log2(times_rich[cells - 1] / times_rich[cells//2 - 1])
# A finite number of cells leaves a small error in the growth power.
assert abs(growth_power - 2) < 0.1

# Rough room-temperature lattice parameters in nm; formula units per cell.
a_mgo, a_spinel, a_al2o3, c_al2o3 = 0.421, 0.808, 0.476, 1.299
nm3_to_cm3 = 1e-21
v_mgo = a_mgo**3 / 4 * nm3_to_cm3 * N_A
v_spinel = a_spinel**3 / 8 * nm3_to_cm3 * N_A
v_al2o3 = np.sqrt(3)/2*a_al2o3**2*c_al2o3 / 6 * nm3_to_cm3 * N_A

# Worked diffusion couple, with round rough parameters.
thickness_um = 40.0
hours = 100.0
celsius = 1400.0
temperature = celsius + zero_Celsius
h_left = thickness_um * float(ideal[left])
h_right = thickness_um * float(ideal[right])
spinel_mol = thickness_um*1e-4 / v_spinel       # mol per cm2
al_umol = spinel_mol * float(ideal[al]) * 1e6
mg_umol = spinel_mol * float(ideal[mg]) * 1e6
used_mgo = spinel_mol * float(ideal[mgo]) * v_mgo * 1e4
used_al2o3 = spinel_mol * float(ideal[alumina]) * v_al2o3 * 1e4
thickening = thickness_um - used_mgo - used_al2o3

# Free isotropic volume change would alter area as well as thickness.
free_left = used_mgo * (h_left/used_mgo)**(1/3)
free_right = used_al2o3 * (h_right/used_al2o3)**(1/3)
free_ratio = free_right / free_left

# Upper estimate of lattice-oxygen transport, from rough transport and energy
# data: the whole reaction energy is taken to drive the oxygen flux.
oxygen_d = 2e-14                                # cm2/s
reaction_energy = 35.0                          # kJ/mol, magnitude
seconds = hours * 3600
length_cm = thickness_um * 1e-4
k = length_cm**2 / (2*seconds)
drive = reaction_energy*1000 / (R*temperature)
oxygen_fraction = 4*oxygen_d*drive / k
# With t = seconds*x^2 the integrable start of the flux becomes regular.
carried_mol = quad(
    lambda x: (oxygen_d*(4/v_spinel)*drive
               / np.sqrt(2*k*seconds*x*x) * 2*seconds*x),
    1e-12, 1)[0]
assert abs(carried_mol/spinel_mol - oxygen_fraction) < 1e-8
ratio_oxygen = ratio_with_carried_oxide(oxygen_fraction)
vapour_fraction = 0.10
ratio_vapour = ratio_with_carried_oxide(vapour_fraction)

print("IDEAL REACTION, per mole of spinel in total")
print(f"Spinel on MgO side: {float(ideal[left]):.2f} mol")
print(f"Spinel on Al2O3 side: {float(ideal[right]):.2f} mol")
print(f"Al ions exchanged: {float(ideal[al]):.2f} mol")
print(f"Mg ions exchanged: {float(ideal[mg]):.2f} mol")
print(f"Volume ratio, Al2O3 side/MgO side: {float(ideal[right]/ideal[left]):.2f}")
print("MOVING-BOUNDARY TESTS")
print(f"Converted cells on MgO side: {cells}")
print(f"Narrow field, converted cells on Al2O3 side: {count_narrow}")
print(f"Narrow field, counted ratio: {ratio_narrow:.3f}")
print(f"Al-rich field, converted cells on Al2O3 side: {count_rich}")
print(f"Al-rich field, counted ratio: {ratio_rich_grid:.3f}")
print(f"Count resolution in ratio: {1/cells:.3f}")
print(f"Growth power p in t proportional to L^p: {growth_power:.3f}")
print("WORKED COUPLE (round, rough parameters)")
print(f"Temperature: {celsius:.0f} C = {temperature:.0f} K")
print(f"Time: {hours:.0f} h")
print(f"Total spinel thickness: {thickness_um:.1f} um")
print(f"MgO lattice parameter: {a_mgo:.3f} nm")
print(f"Spinel lattice parameter: {a_spinel:.3f} nm")
print(f"Al2O3 lattice parameters a, c: {a_al2o3:.3f}, {c_al2o3:.3f} nm")
print(f"Molar volume MgO: {v_mgo:.2f} cm3/mol")
print(f"Molar volume Al2O3: {v_al2o3:.2f} cm3/mol")
print(f"Molar volume spinel: {v_spinel:.2f} cm3/mol")
print(f"Spinel on MgO side of marker: {h_left:.1f} um")
print(f"Spinel on Al2O3 side of marker: {h_right:.1f} um")
print(f"Total spinel amount: {spinel_mol*1e6:.1f} umol/cm2")
print(f"Al ions exchanged: {al_umol:.1f} umol/cm2")
print(f"Mg ions exchanged: {mg_umol:.1f} umol/cm2")
print(f"MgO thickness consumed: {used_mgo:.1f} um")
print(f"Al2O3 thickness consumed: {used_al2o3:.1f} um")
print(f"Net thickening of couple: {thickening:.1f} um")
print("NEGLECTED EFFECTS")
print(f"Rough Al-rich limit n in MgO.nAl2O3: {n_rich:.1f}")
print(f"Al per O at that limit: {c_rich:.4f}")
print(f"Mean Al per O across spinel, linear profile: {c_mean_rich:.4f}")
print(f"Ratio with Al-rich spinel, linear profile: {ratio_rich:.2f}")
print(f"Rough oxygen diffusivity: {oxygen_d:.1e} cm2/s")
print(f"Rough reaction energy magnitude: {reaction_energy:.0f} kJ/mol")
print(f"Reaction energy/(R T): {drive:.2f}")
print(f"Parabolic constant k: {k:.2e} cm2/s")
print(f"Upper estimate of w from lattice oxygen: {oxygen_fraction:.4f}")
print(f"Upper estimate of ratio with lattice oxygen transport: {ratio_oxygen:.2f}")
print(f"Assumed vapour fraction w: {vapour_fraction:.2f}")
print(f"Ratio with that vapour transport, marker staying on MgO face: {ratio_vapour:.2f}")
print(f"Thickness ratio for free isotropic change: {free_ratio:.2f}")
print("PASS")
```

It prints:

```
IDEAL REACTION, per mole of spinel in total
Spinel on MgO side: 0.25 mol
Spinel on Al2O3 side: 0.75 mol
Al ions exchanged: 0.50 mol
Mg ions exchanged: 0.75 mol
Volume ratio, Al2O3 side/MgO side: 3.00
MOVING-BOUNDARY TESTS
Converted cells on MgO side: 16
Narrow field, converted cells on Al2O3 side: 48
Narrow field, counted ratio: 3.000
Al-rich field, converted cells on Al2O3 side: 54
Al-rich field, counted ratio: 3.375
Count resolution in ratio: 0.062
Growth power p in t proportional to L^p: 2.001
WORKED COUPLE (round, rough parameters)
Temperature: 1400 C = 1673 K
Time: 100 h
Total spinel thickness: 40.0 um
MgO lattice parameter: 0.421 nm
Spinel lattice parameter: 0.808 nm
Al2O3 lattice parameters a, c: 0.476, 1.299 nm
Molar volume MgO: 11.23 cm3/mol
Molar volume Al2O3: 25.58 cm3/mol
Molar volume spinel: 39.71 cm3/mol
Spinel on MgO side of marker: 10.0 um
Spinel on Al2O3 side of marker: 30.0 um
Total spinel amount: 100.7 umol/cm2
Al ions exchanged: 50.4 umol/cm2
Mg ions exchanged: 75.5 umol/cm2
MgO thickness consumed: 11.3 um
Al2O3 thickness consumed: 25.8 um
Net thickening of couple: 2.9 um
NEGLECTED EFFECTS
Rough Al-rich limit n in MgO.nAl2O3: 1.3
Al per O at that limit: 0.5306
Mean Al per O across spinel, linear profile: 0.5153
Ratio with Al-rich spinel, linear profile: 3.40
Rough oxygen diffusivity: 2.0e-14 cm2/s
Rough reaction energy magnitude: 35 kJ/mol
Reaction energy/(R T): 2.52
Parabolic constant k: 2.22e-11 cm2/s
Upper estimate of w from lattice oxygen: 0.0091
Upper estimate of ratio with lattice oxygen transport: 3.04
Assumed vapour fraction w: 0.10
Ratio with that vapour transport, marker staying on MgO face: 3.44
Thickness ratio for free isotropic change: 2.50
PASS
```
